# Dipolar phonon resonance of a small silicon carbide sphere in air: a program that tests the result

```python
"""
Dipolar phonon resonance of a small SiC sphere in air.
Result under test: eps(w) = -2 at
    w_F^2 = (eps_inf*w_LO^2 + 2*w_TO^2) / (eps_inf + 2)
w_TO, w_LO : transverse and longitudinal phonon wavenumbers, cm^-1
eps_inf    : permittivity well above the phonons
gamma      : phonon damping, cm^-1
L          : depolarization factor, E_inside = -L*P/eps0
x          : size parameter, 2*pi*radius*wavenumber
Time factor exp(-i*w*t), so absorption means Im(eps) > 0.
"""
import numpy as np
from math import comb
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import spherical_jn, spherical_yn

w_TO, w_LO, eps_inf = 797.0, 970.0, 6.5
gamma, radius_nm = 5.0, 50.0
NM_TO_CM = 1e-7


def permittivity(w, damping=0.0):
    strength = eps_inf * (w_LO**2 - w_TO**2)
    return eps_inf + strength / (w_TO**2 - w**2 - 1j * damping * w)


def sphere_resonance(to, lo, e_inf, e_medium=1.0):
    top = e_inf * lo**2 + 2 * e_medium * to**2
    return np.sqrt(top / (e_inf + 2 * e_medium))


def resonance_for_L(L):
    b2 = eps_inf * (w_LO**2 - w_TO**2)
    return np.sqrt(w_TO**2 + L * b2 / (1 + L * (eps_inf - 1)))


w_F = sphere_resonance(w_TO, w_LO, eps_inf)
b2 = eps_inf * (w_LO**2 - w_TO**2)

# Resonance condition solved directly from the permittivity.
root = brentq(lambda w: permittivity(w).real + 2, 800, 969)
assert abs(root - w_F) < 1e-8
assert round(w_F) == 932

# Field of the surface charge cos(theta) on a unit sphere, by quadrature.
nodes, weights = np.polynomial.legendre.leggauss(80)
phi = 2 * np.pi * np.arange(160) / 160
U, PHI = np.meshgrid(nodes, phi, indexing="ij")
S = np.sqrt(1 - U**2)
surface = np.stack([S * np.cos(PHI), S * np.sin(PHI), U], axis=-1)
area = weights[:, None] * np.ones_like(PHI) * 2 * np.pi / 160
for point in ([0, 0, 0], [0.3, 0.1, 0.4], [-0.2, 0.4, -0.1]):
    sep = np.array(point, float) - surface
    dist = np.linalg.norm(sep, axis=-1)
    kernel = (area * U / dist**3)[..., None] * sep
    field = kernel.sum(axis=(0, 1)) / (4 * np.pi)
    assert np.allclose(field, [0, 0, -1 / 3], atol=1e-8)
L_sphere = -field[2]
outer = np.array([0.8, 0.3, 1.7])
dist = np.linalg.norm(outer - surface, axis=-1)
potential = (area * U / dist).sum() / (4 * np.pi)
assert abs(potential - outer[2] / (3 * np.linalg.norm(outer)**3)) < 1e-8

# Free lattice vibration with its own depolarizing field: the field and
# polarization for unit displacement come from a linear solve.
for L, expected in ((0.0, w_TO), (1.0, w_LO), (L_sphere, w_F)):
    b = np.sqrt(b2)
    system = np.array([[1.0, L], [-(eps_inf - 1), 1.0]])
    E_unit, P_unit = np.linalg.solve(system, [0.0, b])
    w_lattice = np.sqrt(w_TO**2 - b * E_unit)
    assert abs(w_lattice - expected) < 1e-5
    assert abs(resonance_for_L(L) - expected) < 1e-5


def peak_and_width(spectrum, low, high, span):
    best = minimize_scalar(lambda w: -spectrum(w), bounds=(low, high),
                           method="bounded", options={"xatol": 1e-7})
    top, height = best.x, -best.fun
    left = brentq(lambda w: spectrum(w) - height / 2, top - span, top)
    right = brentq(lambda w: spectrum(w) - height / 2, top, top + span)
    return top, right - left, height


# Strong damping must not move the quasi-static absorption peak.
def static_absorption(w, damping):
    e = permittivity(w, damping)
    return w * ((e - 1) / (e + 2)).imag


strong = 60.0
top, width, _ = peak_and_width(
    lambda w: static_absorption(w, strong), 880, 980, 80)
assert abs(top - w_F) < 1e-3 and abs(width - strong) < 1e-3


# Full electromagnetic (Mie) solution for a sphere of any size.
def mie_efficiencies(w, a_nm):
    x = 2 * np.pi * w * a_nm * NM_TO_CM
    m = np.sqrt(permittivity(w, gamma))
    z = m * x
    ext = sca = 0.0
    for n in (1, 2, 3):
        jx, jz = spherical_jn(n, x), spherical_jn(n, z)
        djx = spherical_jn(n, x, derivative=True)
        djz = spherical_jn(n, z, derivative=True)
        hx = jx + 1j * spherical_yn(n, x)
        dhx = djx + 1j * spherical_yn(n, x, derivative=True)
        psi_x, dpsi_x = x * jx, jx + x * djx
        psi_z, dpsi_z = z * jz, jz + z * djz
        xi, dxi = x * hx, hx + x * dhx
        electric = ((m * psi_z * dpsi_x - psi_x * dpsi_z)
                    / (m * psi_z * dxi - xi * dpsi_z))
        magnetic = ((psi_z * dpsi_x - m * psi_x * dpsi_z)
                    / (psi_z * dxi - m * xi * dpsi_z))
        ext += (2 * n + 1) * (electric + magnetic).real
        sca += (2 * n + 1) * (abs(electric)**2 + abs(magnetic)**2)
    return 2 * (ext - sca) / x**2, 2 * sca / x**2


x_F = 2 * np.pi * w_F * radius_nm * NM_TO_CM
slope = 2 * w_F * b2 / (w_F**2 - w_TO**2)**2
step = 0.01
numeric_slope = (permittivity(w_F + step).real
                 - permittivity(w_F - step).real) / (2 * step)
assert abs(numeric_slope / slope - 1) < 1e-5
size_shift = -2.4 * x_F**2 / slope
radius_1cm = radius_nm * np.sqrt(-1 / size_shift)
Q_formula = (12 * x_F * (w_F**2 - w_TO**2)
             / ((eps_inf + 2) * gamma * w_F))

mie_top, mie_width, mie_Q = peak_and_width(
    lambda w: mie_efficiencies(w, radius_nm)[0], 925, 940, 8)
big_top, _, _ = peak_and_width(
    lambda w: mie_efficiencies(w, radius_1cm)[0], 925, 940, 8)
# Tolerances cover the next orders in the size parameter.
assert abs((mie_top - w_F) / size_shift - 1) < 0.03
assert abs((big_top - w_F) / -1.0 - 1) < 0.10
assert abs(mie_width - gamma) < 0.01
assert abs(mie_Q / Q_formula - 1) < 0.01
Q_sca = mie_efficiencies(mie_top, radius_nm)[1]


# Spheroid: depolarization factor along the long axis.
def spheroid_L(aspect):
    value, _ = quad(lambda s: (s + aspect**2)**-1.5 / (s + 1),
                    0, np.inf, epsabs=1e-12, epsrel=1e-11)
    return aspect * value / 2


assert abs(spheroid_L(1.0) - 1 / 3) < 1e-8
small = 0.01
linear_drop = 4 * small / 15
assert abs((1 / 3 - spheroid_L(1 + small)) / linear_drop - 1) < 0.02
L_long = spheroid_L(1.1)
L_short = (1 - L_long) / 2


# Two equal spheres, dipoles along the joining line, all multipoles.
def pair_L(distance_in_radii, order):
    t = 1 / distance_in_radii
    matrix = np.zeros((order, order))
    for k in range(1, order + 1):
        for l in range(1, order + 1):
            coupling = comb(l + k, k) * t**(l + k + 1)
            matrix[k - 1, l - 1] = k / (2 * k + 1) * ((k == l) - coupling)
    return min(np.linalg.eigvals(matrix).real)


L_pair_dipole = (1 - 2 / 3**3) / 3
L_pair = pair_L(3.0, 12)
assert abs(L_pair - pair_L(3.0, 18)) < 1e-6
far_dipole = (1 - 2 / 8**3) / 3
assert abs((1 / 3 - pair_L(8.0, 12)) / (1 / 3 - far_dipole) - 1) < 0.02
pair_dipole_shift = resonance_for_L(L_pair_dipole) - w_F
pair_shift = resonance_for_L(L_pair) - w_F
assert abs(pair_dipole_shift / pair_shift - 1) < 0.15

# Free carriers, collisionless, no surface depletion.
density_cm3, mass_ratio = 1e18, 0.4
plasma_rad = np.sqrt(density_cm3 * 1e6 * const.e**2
                     / (const.epsilon_0 * mass_ratio * const.m_e))
plasma = plasma_rad / (2 * np.pi * const.c * 100)
w_doped = brentq(lambda w: permittivity(w).real - (plasma / w)**2 + 2,
                 850, 969)
carrier_shift = w_doped - w_F
assert abs(carrier_shift / ((plasma / w_F)**2 / slope) - 1) < 0.10

# Remaining rough estimates.
to_c, lo_c = 788.0, 965.0
softening, heating = 0.02, 100.0
drop = softening * heating
air_eps = 1.0006
shifts = {
    "finite radius": size_shift,
    "10 % elongation, long axis": resonance_for_L(L_long) - w_F,
    "10 % elongation, short axes": resonance_for_L(L_short) - w_F,
    "neighbour at 3 radii": pair_shift,
    "field along c axis": sphere_resonance(to_c, lo_c, eps_inf) - w_F,
    "free electrons": carrier_shift,
    "heating": sphere_resonance(w_TO - drop, w_LO - drop, eps_inf) - w_F,
    "eps_inf larger by 0.2":
        sphere_resonance(w_TO, w_LO, eps_inf + 0.2) - w_F,
    "air permittivity":
        sphere_resonance(w_TO, w_LO, eps_inf, air_eps) - w_F,
}
largest = max(shifts, key=lambda name: abs(shifts[name]))

print(f"TO phonon: {w_TO:.0f} cm^-1")
print(f"LO phonon: {w_LO:.0f} cm^-1")
print(f"eps_inf: {eps_inf:.1f}")
print(f"w_TO squared: {w_TO**2:.0f} cm^-2")
print(f"w_LO squared: {w_LO**2:.0f} cm^-2")
print(f"oscillator strength b^2: {b2:.0f} cm^-2")
print(f"w_F squared: {w_F**2:.0f} cm^-2")
print(f"sphere resonance w_F: {w_F:.2f} cm^-1")
print(f"free-space wavelength: {1e4 / w_F:.2f} um")
print(f"mean of TO and LO: {(w_TO + w_LO) / 2:.1f} cm^-1")
print(f"permittivity at w_F: {permittivity(w_F).real:.4f}")
print(f"depolarization factor by quadrature: {L_sphere:.6f}")
print(f"sphere radius: {radius_nm:.0f} nm")
print(f"damping: {gamma:.1f} cm^-1")
print(f"size parameter x: {x_F:.5f}")
print(f"slope d eps/dw at w_F: {slope:.5f} cm")
print(f"Mie absorption peak: {mie_top:.3f} cm^-1")
print(f"Mie full width: {mie_width:.3f} cm^-1")
print(f"peak absorption efficiency, formula: {Q_formula:.3f}")
print(f"peak absorption efficiency, Mie: {mie_Q:.3f}")
print(f"scattering efficiency at peak, Mie: {Q_sca:.2e}")
print(f"strong damping tested: {strong:.0f} cm^-1")
print(f"peak at strong damping: {top:.2f} cm^-1")
print(f"width at strong damping: {width:.2f} cm^-1")
print(f"radius for 1 cm^-1 size shift: {radius_1cm:.0f} nm")
print(f"Mie shift at that radius: {big_top - w_F:.3f} cm^-1")
print(f"L, long axis, aspect 1.1: {L_long:.4f}")
print(f"L, short axes, aspect 1.1: {L_short:.4f}")
print(f"L, pair, dipole estimate: {L_pair_dipole:.4f}")
print(f"L, pair, all multipoles: {L_pair:.4f}")
print(f"pair shift, dipole estimate: {pair_dipole_shift:.2f} cm^-1")
print(f"c-axis phonons, rough: {to_c:.0f} and {lo_c:.0f} cm^-1")
print(f"electron density: {density_cm3:.0e} cm^-3")
print(f"electron mass ratio, rough: {mass_ratio:.1f}")
print(f"unscreened plasma wavenumber: {plasma:.0f} cm^-1")
print(f"softening, rough: {softening:.2f} cm^-1 per K")
print(f"heating: {heating:.0f} K")
print(f"air permittivity, rough: {air_eps:.4f}")
for name, shift in shifts.items():
    print(f"shift, {name}: {shift:+.3f} cm^-1")
print(f"largest of these shifts: {largest}")
print("no test failed")
```

Output:

```
TO phonon: 797 cm^-1
LO phonon: 970 cm^-1
eps_inf: 6.5
w_TO squared: 635209 cm^-2
w_LO squared: 940900 cm^-2
oscillator strength b^2: 1986992 cm^-2
w_F squared: 868973 cm^-2
sphere resonance w_F: 932.19 cm^-1
free-space wavelength: 10.73 um
mean of TO and LO: 883.5 cm^-1
permittivity at w_F: -2.0000
depolarization factor by quadrature: 0.333333
sphere radius: 50 nm
damping: 5.0 cm^-1
size parameter x: 0.02929
slope d eps/dw at w_F: 0.06779 cm
Mie absorption peak: 932.157 cm^-1
Mie full width: 5.001 cm^-1
peak absorption efficiency, formula: 2.074
peak absorption efficiency, Mie: 2.074
scattering efficiency at peak, Mie: 6.16e-04
strong damping tested: 60 cm^-1
peak at strong damping: 932.19 cm^-1
width at strong damping: 60.00 cm^-1
radius for 1 cm^-1 size shift: 287 nm
Mie shift at that radius: -1.001 cm^-1
L, long axis, aspect 1.1: 0.3083
L, short axes, aspect 1.1: 0.3459
L, pair, dipole estimate: 0.3086
L, pair, all multipoles: 0.3059
pair shift, dipole estimate: -3.45 cm^-1
c-axis phonons, rough: 788 and 965 cm^-1
electron density: 1e+18 cm^-3
electron mass ratio, rough: 0.4
unscreened plasma wavenumber: 474 cm^-1
softening, rough: 0.02 cm^-1 per K
heating: 100 K
air permittivity, rough: 1.0006
shift, finite radius: -0.030 cm^-1
shift, 10 % elongation, long axis: -3.502 cm^-1
shift, 10 % elongation, short axes: +1.622 cm^-1
shift, neighbour at 3 radii: -3.848 cm^-1
shift, field along c axis: -5.787 cm^-1
shift, free electrons: +3.884 cm^-1
shift, heating: -1.994 cm^-1
shift, eps_inf larger by 0.2: +0.886 cm^-1
shift, air permittivity: -0.018 cm^-1
largest of these shifts: field along c axis
no test failed
```
